# Parr's integral Hellmann–Feynman theorem and integration of the differential theorem: verification in Python

```python
"""Integral Hellmann-Feynman theorem:
    E_B - E_A = <psi_A| H_B - H_A |psi_B> / <psi_A|psi_B>,
compared with the integral of dE/dt = <psi|dH/dt|psi> along a path.

Model: two electrons on a line and two unit charges a distance R apart.
Every Coulomb interaction is 1/sqrt(d^2 + soft^2). Internal units are atomic.
A singlet state is a symmetric matrix C[i, j] of grid amplitudes, sum C^2 = 1.
v = external potential, W = electron repulsion, T = kinetic matrix.
States A and B belong to separations R_A and R_B.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.sparse.linalg import LinearOperator, eigsh

EV = physical_constants["Hartree energy in eV"][0]
ANG = 1e-10 / physical_constants["Bohr radius"][0]   # bohr per angstrom
soft = 0.5 * ANG
R_A, R_B = 0.8 * ANG, 1.6 * ANG


def show(label, value, unit="", fmt=".5f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def coulomb(d):
    return 1 / np.sqrt(d**2 + soft**2)


def make_grid(spacing, half_count):
    """Sinc-function grid: positions, kinetic matrix, repulsion matrix."""
    k = np.arange(-half_count, half_count + 1)
    diff = k[:, None] - k[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 6,
                       (1.0 - 2.0 * (np.abs(diff) % 2)) / safe**2)
    return k * spacing, kinetic / spacing**2, coulomb(diff * spacing)


def attraction(pos, R, centre=0.0):
    return -coulomb(pos - centre - R / 2) - coulomb(pos - centre + R / 2)


def attraction_slope(pos, R):
    right, left = pos - R / 2, pos + R / 2
    return 0.5 * (left * coulomb(left)**3 - right * coulomb(right)**3)


def repulsion_slope(R):
    return -R * coulomb(R)**3


grid = make_grid(0.2 * ANG, 35)
x, T, W = grid
n = len(x)


def apply_h(C, v, T=T, W=W):
    Y = T @ C + v[:, None] * C
    return Y + Y.T + W * C


def singlets(v, count=1, mesh=grid):
    """Lowest exchange-symmetric electronic states, no parity imposed."""
    pos, kin, rep = mesh
    size = len(pos)

    def product(vector):
        C = vector.reshape(size, size)
        return apply_h((C + C.T) / 2, v, kin, rep).ravel()

    g = np.exp(-(pos - 0.5)**2 / 8)
    op = LinearOperator((size**2, size**2), matvec=product, dtype=float)
    e, vec = eigsh(op, k=count, which="SA", v0=np.outer(g, g).ravel(),
                   ncv=40 if count == 1 else 80, tol=1e-11)
    order = np.argsort(e)
    states = [vec[:, i].reshape(size, size) for i in order]
    return e[order], [C * (1 if C.sum() >= 0 else -1) for C in states]


def ground(v):
    e, states = singlets(v)
    return e[0], states[0]


def one_body(C1, C2, v):
    return 2 * (C1 * C2).sum(axis=1) @ v


def density(C):
    return 2 * (C**2).sum(axis=1)


def transition_density(C1, C2):
    return 2 * (C1 * C2).sum(axis=1) / (C1 * C2).sum()


def slope(rho, R):
    return rho @ attraction_slope(x, R) + repulsion_slope(R)


# Exact states of the two end points
v_A, v_B = attraction(x, R_A), attraction(x, R_B)
dv, dnn = v_B - v_A, coulomb(R_B) - coulomb(R_A)
el_A, C_A = ground(v_A)
el_B, C_B = ground(v_B)
E_A, E_B = el_A + coulomb(R_A), el_B + coulomb(R_B)
dE = E_B - E_A
S = (C_A * C_B).sum()
rho_AB = transition_density(C_A, C_B)
parr = rho_AB @ dv + dnn
assert abs(parr - dE) < 1e-8

# Another grid checks that dE belongs to the continuous model
mesh2 = make_grid(0.14 * ANG, 45)
fine = [singlets(attraction(mesh2[0], R), 1, mesh2)[0][0] + coulomb(R)
        for R in (R_A, R_B)]
grid_change = abs(fine[1] - fine[0] - dE) * EV
assert grid_change < 1e-3   # eV, finite grid spacing

# Differential theorem against finite differences, then two path integrals
step = 0.002 * ANG
numeric = (ground(attraction(x, R_A + step))[0] + coulomb(R_A + step)
           - ground(attraction(x, R_A - step))[0]
           - coulomb(R_A - step)) / (2 * step)
slope_A, slope_B = slope(density(C_A), R_A), slope(density(C_B), R_B)
assert abs(numeric - slope_A) < 1e-5
nodes, weights = np.polynomial.legendre.leggauss(6)
nodes, weights = (nodes + 1) / 2, weights / 2
path_R = R_A + nodes * (R_B - R_A)
path_geo = (R_B - R_A) * sum(
    w * slope(density(ground(attraction(x, R))[1]), R)
    for w, R in zip(weights, path_R))
rho_avg = sum(w * density(ground(v_A + t * dv)[1])
              for w, t in zip(weights, nodes))
path_mix = rho_avg @ dv + dnn
assert abs(path_geo - dE) * EV < 1e-5   # quadrature error only
assert abs(path_mix - dE) * EV < 1e-5
trap_geo = (R_B - R_A) * (slope_A + slope_B) / 2
trap_mix = (density(C_A) + density(C_B)) @ dv / 2 + dnn

# Transition density and path average differ at second order
t3, w3 = np.polynomial.legendre.leggauss(3)
gaps = []
for end in (0.08, 0.04):
    average = sum(w / 2 * density(ground(v_A + end * (t + 1) / 2 * dv)[1])
                  for t, w in zip(t3, w3))
    C_end = ground(v_A + end * dv)[1]
    gaps.append(np.abs(transition_density(C_A, C_end) - average).sum())
density_ratio = gaps[0] / gaps[1]
assert 3.6 < density_ratio < 4.4
density_gap = np.abs(rho_AB - rho_avg).sum()

# Excited final states: even parity works, odd parity gives 0/0
levels, states = singlets(v_B, 6)
parity = [(C * C[::-1, ::-1]).sum() for C in states]
even = [i for i, p in enumerate(parity) if p > 0.99][1]
odd = [i for i, p in enumerate(parity) if p < -0.99][0]
S_even = (C_A * states[even]).sum()
dE_even = levels[even] + coulomb(R_B) - E_A
parr_even = transition_density(C_A, states[even]) @ dv + dnn
assert abs(parr_even - dE_even) < 1e-7
assert abs((C_A * states[odd]).sum()) < 1e-8
assert abs(one_body(C_A, states[odd], dv)) < 1e-8
dE_odd = levels[odd] + coulomb(R_B) - E_A

# Same final molecule displaced so that the left charges coincide
v_S = attraction(x, R_B, (R_B - R_A) / 2)
el_S, C_S = ground(v_S)
S_shift = (C_A * C_S).sum()
parr_shift = transition_density(C_A, C_S) @ (v_S - v_A) + dnn
assert abs(el_S - el_B) < 1e-7 and abs(parr_shift - dE) < 1e-7


def hartree_fock(v):
    """Two electrons in one orbital; Newton steps on the Coulomb potential."""
    pot = np.zeros(n)
    for _ in range(100):
        e, U = np.linalg.eigh(T + np.diag(v + pot))
        phi = U[:, 0]
        new = W @ phi**2
        if np.abs(new - pot).max() < 1e-11:
            break
        # first-order change of the new potential when pot changes
        pairs = phi[:, None] * U[:, 1:]
        response = -2 * W @ (pairs / (e[1:] - e[0])) @ pairs.T
        pot = pot + np.linalg.solve(np.eye(n) - response, new - pot)
    else:
        raise RuntimeError("Hartree-Fock iteration did not converge")
    phi = phi * np.sign(phi.sum())
    return 2 * phi @ (T @ phi + v * phi) + phi**2 @ new, phi


def hf_parr(p, q, change):
    return 2 * (p * change) @ q / (p @ q)


# Restricted Hartree-Fock (RHF), one orbital for both spins:
# path integral works, transition formula does not
hf_A, p_A = hartree_fock(v_A)
hf_B, p_B = hartree_fock(v_B)
p_S = hartree_fock(v_S)[1]
dE_hf = hf_B - hf_A + dnn
path_hf = (R_B - R_A) * sum(
    w * slope(2 * hartree_fock(attraction(x, R))[1]**2, R)
    for w, R in zip(weights, path_R))
assert abs(path_hf - dE_hf) * EV < 1e-5
parr_hf = hf_parr(p_A, p_B, dv) + dnn
parr_hf_shift = hf_parr(p_A, p_S, v_S - v_A) + dnn
J_A, J_B = W @ p_A**2, W @ p_B**2
predicted = (p_B**2 @ J_B - p_A**2 @ J_A
             - 2 * (p_A * (J_B - J_A)) @ p_B / (p_A @ p_B))
assert abs(parr_hf - dE_hf - predicted) < 1e-8
assert abs(parr_hf - dE_hf) * EV > 1e-4
assert abs(parr_hf_shift - parr_hf) * EV > 1e-4
hf_errors = []
for width in (0.2 * ANG, 0.1 * ANG):
    middle = (R_A + R_B) / 2
    v1, v2 = (attraction(x, middle + s * width / 2) for s in (-1, 1))
    (e1, p1), (e2, p2) = hartree_fock(v1), hartree_fock(v2)
    hf_errors.append(hf_parr(p1, p2, v2 - v1) - (e2 - e1))
hf_ratio = hf_errors[0] / hf_errors[1]
assert 7 < hf_ratio < 9

# States spoiled by a compact Gaussian orthogonal to the exact state
g = np.exp(-2 * (x / ANG)**2)
D = np.outer(g, g)


def orthogonal_part(C):
    rest = D - C * (C * D).sum()
    return rest / np.sqrt((rest**2).sum())


a, b = orthogonal_part(C_A), orthogonal_part(C_B)


def spoiled(eps):
    """Transition formula, expectation difference, slope at R_A."""
    F, G = C_A + eps * a, C_B + eps * b
    F, G = F / np.sqrt((F**2).sum()), G / np.sqrt((G**2).sum())
    expectation = (G * apply_h(G, v_B)).sum() - (F * apply_h(F, v_A)).sum()
    return np.array([transition_density(F, G) @ dv + dnn,
                     expectation + dnn, slope(density(F), R_A)])


eps = 1e-3
rates = (spoiled(eps) - spoiled(-eps)) / (2 * eps)
rate_parr = (one_body(C_A, b, dv) + (dnn - dE) * (C_A * b).sum()
             + one_body(a, C_B, dv) + (dnn - dE) * (a * C_B).sum()) / S
rate_slope = 2 * one_body(a, C_A, attraction_slope(x, R_A))
assert abs(rates[0] - rate_parr) < 1e-5 and abs(rate_parr) > 1e-3
assert abs(rates[1]) < 1e-5
assert abs(rates[2] - rate_slope) < 1e-5
eps_show = 0.05
bad = spoiled(eps_show)


# Linear variation in a fixed or a moving two-orbital subspace
def orbitals(v):
    return np.linalg.eigh(T + np.diag(v))[1][:, :2]


def projected(U, v):
    m = U.shape[1]
    h = U.T @ (T + np.diag(v)) @ U
    pair = np.einsum("ia,ic->iac", U, U).reshape(n, m * m)
    rep = (pair.T @ W @ pair).reshape(m, m, m, m).transpose(0, 2, 1, 3)
    one = np.eye(m)
    unit = np.eye(m * m)
    swap = unit.reshape(m, m, m * m).transpose(1, 0, 2).reshape(m * m, -1)
    H = np.kron(h, one) + np.kron(one, h) + rep.reshape(m * m, m * m)
    e, c = np.linalg.eigh(H + 50 * (unit - swap))   # lifts the triplet
    return e[0], U @ c[:, 0].reshape(m, m) @ U.T


def subspace_results(choose):
    e1, C1 = projected(choose(v_A), v_A)
    e2, C2 = projected(choose(v_B), v_B)
    path = 0.0
    for w, R in zip(weights, path_R):
        v = attraction(x, R)
        path += w * (R_B - R_A) * slope(density(projected(choose(v), v)[1]), R)
    return e2 - e1 + dnn, transition_density(C1, C2) @ dv + dnn, path


U_A = orbitals(v_A)
fixed = subspace_results(lambda v: U_A)
moving = subspace_results(orbitals)
assert abs(fixed[1] - fixed[0]) < 1e-9
assert abs(fixed[2] - fixed[0]) * EV < 1e-5
assert min(abs(moving[1] - moving[0]), abs(moving[2] - moving[0])) * EV > 1e-3

# Hard boxes: different domains leave a boundary term
L_A, L_B = 4 * ANG, 5 * ANG
box_dE = np.pi**2 / 2 * (1 / L_B**2 - 1 / L_A**2)
norm = 2 / np.sqrt(L_A * L_B)
box_S = quad(lambda s: norm * np.sin(np.pi * s / L_A)
             * np.sin(np.pi * s / L_B), 0, L_A)[0]
boundary = (norm * np.pi / L_A * np.cos(np.pi)
            * np.sin(np.pi * L_A / L_B) / (2 * box_S))
assert abs(boundary - box_dE) < 1e-9

show("Softening length", soft / ANG, "angstrom", ".2f")
show("Separation R_A", R_A / ANG, "angstrom", ".2f")
show("Separation R_B", R_B / ANG, "angstrom", ".2f")
show("Grid spacing", (x[1] - x[0]) / ANG, "angstrom", ".2f")
show("Grid half-width", x[-1] / ANG, "angstrom", ".2f")
show("Total energy E_A", E_A * EV, "eV")
show("Total energy E_B", E_B * EV, "eV")
show("Energy difference, diagonalization", dE * EV, "eV")
show("Same difference", dE, "hartree", ".6f")
show("Change of difference on second grid", grid_change, "eV", ".1e")
show("Overlap S", S, "", ".6f")
show("Transition element of Delta H", parr * S * EV, "eV")
show("Electronic part of transition formula", rho_AB @ dv * EV, "eV")
show("Nuclear repulsion change", dnn * EV, "eV")
show("Transition formula", parr * EV, "eV")
show("Path integral, moving charges", path_geo * EV, "eV")
show("Path integral, mixed Hamiltonians", path_mix * EV, "eV")
show("Quadrature points per path", len(nodes), "", "d")
show("dE/dR at R_A", slope_A * EV * ANG, "eV/angstrom")
show("dE/dR at R_B", slope_B * EV * ANG, "eV/angstrom")
show("Endpoint trapezoid, moving charges", trap_geo * EV, "eV")
show("Endpoint trapezoid, mixed Hamiltonians", trap_mix * EV, "eV")
show("Grid sum of |rho_AB - path average|", density_gap, "electrons")
show("Density gap ratio on halving perturbation", density_ratio, "", ".3f")
show("Even excited state: overlap with A", abs(S_even), "", ".5f")
show("Even excited state: energy difference", dE_even * EV, "eV")
show("Even excited state: transition formula", parr_even * EV, "eV")
show("Odd excited state: energy difference", dE_odd * EV, "eV")
show("Displaced B: overlap", S_shift, "", ".6f")
show("Displaced B: transition formula", parr_shift * EV, "eV")
show("RHF energy difference", dE_hf * EV, "eV")
show("RHF path integral", path_hf * EV, "eV")
show("RHF transition formula, centred", parr_hf * EV, "eV")
show("RHF transition formula, displaced B", parr_hf_shift * EV, "eV")
show("RHF discrepancy ratio on halving step", hf_ratio, "", ".3f")
show("Spoiling amplitude epsilon", eps_show, "", ".2f")
show("First-order error rate, transition", rate_parr * EV, "eV")
show("Spoiled transition formula error", (bad[0] - dE) * EV, "eV")
show("Spoiled expectation difference error", (bad[1] - dE) * EV, "eV")
show("Spoiled slope error at R_A", (bad[2] - slope_A) * EV * ANG,
     "eV/angstrom")
for name, result in (("Fixed", fixed), ("Moving", moving)):
    show(name + " subspace: energy difference", result[0] * EV, "eV")
    show(name + " subspace: transition formula", result[1] * EV, "eV")
    show(name + " subspace: path integral", result[2] * EV, "eV")
show("Box length L_A", L_A / ANG, "angstrom", ".1f")
show("Box length L_B", L_B / ANG, "angstrom", ".1f")
show("Box overlap", box_S, "", ".6f")
show("Box energy difference", box_dE * EV, "eV")
show("Box boundary term", boundary * EV, "eV")
print("all good")
```

It prints:

```
Softening length: 0.50 angstrom
Separation R_A: 0.80 angstrom
Separation R_B: 1.60 angstrom
Grid spacing: 0.20 angstrom
Grid half-width: 7.00 angstrom
Total energy E_A: -41.51545 eV
Total energy E_B: -39.33567 eV
Energy difference, diagonalization: 2.17977 eV
Same difference: 0.080105 hartree
Change of difference on second grid: 9.3e-08 eV
Overlap S: 0.866325
Transition element of Delta H: 1.88839 eV
Electronic part of transition formula: 8.85326 eV
Nuclear repulsion change: -6.67349 eV
Transition formula: 2.17977 eV
Path integral, moving charges: 2.17977 eV
Path integral, mixed Hamiltonians: 2.17977 eV
Quadrature points per path: 6
dE/dR at R_A: -0.23146 eV/angstrom
dE/dR at R_B: 2.65367 eV/angstrom
Endpoint trapezoid, moving charges: 0.96889 eV
Endpoint trapezoid, mixed Hamiltonians: 1.94631 eV
Grid sum of |rho_AB - path average|: 0.04921 electrons
Density gap ratio on halving perturbation: 4.091
Even excited state: overlap with A: 0.36465
Even excited state: energy difference: 14.26067 eV
Even excited state: transition formula: 14.26067 eV
Odd excited state: energy difference: 11.27739 eV
Displaced B: overlap: 0.779658
Displaced B: transition formula: 2.17977 eV
RHF energy difference: 3.70877 eV
RHF path integral: 3.70877 eV
RHF transition formula, centred: 3.79324 eV
RHF transition formula, displaced B: 4.23224 eV
RHF discrepancy ratio on halving step: 7.974
Spoiling amplitude epsilon: 0.05
First-order error rate, transition: 21.61929 eV
Spoiled transition formula error: 1.09807 eV
Spoiled expectation difference error: 0.00445 eV
Spoiled slope error at R_A: 1.24865 eV/angstrom
Fixed subspace: energy difference: 9.62908 eV
Fixed subspace: transition formula: 9.62908 eV
Fixed subspace: path integral: 9.62908 eV
Moving subspace: energy difference: 2.48705 eV
Moving subspace: transition formula: 6.12270 eV
Moving subspace: path integral: 6.09195 eV
Box length L_A: 4.0 angstrom
Box length L_B: 5.0 angstrom
Box overlap: 0.929697
Box energy difference: -0.84607 eV
Box boundary term: -0.84607 eV
all good
```
